# Self-similar spreading of a circular deposit with coverage-proportional diffusion: test program

```python
"""
Result under test: if coverage theta obeys d(theta)/dt = div(D1 theta grad theta),
the point-released circular deposit is
    theta = R^2/(8 D1 t) (1-r^2/R^2) for r<R, zero outside,
    R^4 = 16 D1 M t/pi.
M: integral of coverage over area; D1: diffusion coefficient per unit coverage.
Other circular deposits approach this profile.
Scaled variables: x=r/a, u=theta/theta_i, tau=D1 theta_i t/a^2,
where a and theta_i are the radius and coverage of a uniform initial disc.
The scaled mass is pi, so the ideal scaled edge is (16 tau)^(1/4).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import odeint, quad
from scipy.special import j0

# Symbolic check of the differential equation, mass and edge speed.
r, t, D, M = sp.symbols("r t D M", positive=True)
R = (16*D*M*t/sp.pi)**sp.Rational(1, 4)
theta = (R**2-r**2)/(8*D*t)
residual = sp.diff(theta, t)-sp.diff(r*D*theta*sp.diff(theta, r), r)/r
assert sp.simplify(residual) == 0
primitive = sp.integrate(sp.expand(2*sp.pi*r*theta), r)
assert sp.simplify(primitive.subs(r, R)-primitive.subs(r, 0)-M) == 0
edge_speed = (-D*sp.diff(theta, r)).subs(r, R)
assert sp.simplify(edge_speed-sp.diff(R, t)) == 0

# Convexity of the interaction energy in the radius and its mass derivative.
p, q = sp.symbols("p q", positive=True)
hess = sp.hessian(1/(p*q), (p, q))
assert hess[0, 0].is_positive
assert sp.simplify(hess.det()).is_positive


def weak_mismatch(cut):
    """Weak balance against J0(kr), including any contribution at the edge."""
    k = 1.3

    def moment(time, power):
        radius = (16*time)**0.25
        def integrand(x):
            cover = (radius**2-x**2)/(8*time)
            return 2*np.pi*x*cover**power*j0(k*x)
        return quad(integrand, 0, cut*radius, epsabs=1e-12)[0]

    h = 1e-3
    left = (moment(1+h, 1)-moment(1-h, 1))/(2*h)
    right = -0.5*k**2*moment(1, 2)
    return abs(left-right)


weak_true = weak_mismatch(1.0)
weak_cut = weak_mismatch(0.8)
assert weak_true < 1e-5
assert weak_cut > 1e-2

LENGTH = 7.5


class Grid:
    def __init__(self, cells):
        self.n = cells
        self.face = np.linspace(0, LENGTH, cells+1)
        self.dr = LENGTH/cells
        self.center = (self.face[1:]+self.face[:-1])/2
        self.area = np.pi*np.diff(self.face**2)
        self.square = (self.face[1:]**2+self.face[:-1]**2)/2

    def solve(self, potential, start, times):
        """Finite volumes; potential is the integral of D over coverage."""
        def rate(u, time):
            flow = np.zeros(self.n+1)
            slope = np.diff(potential(u))/self.dr
            flow[1:-1] = -2*np.pi*self.face[1:-1]*slope
            return -np.diff(flow)/self.area
        result, info = odeint(rate, start, np.r_[0, times], ml=1, mu=1,
                              rtol=1e-6, atol=1e-10, mxstep=200000,
                              full_output=True)
        assert info["message"] == "Integration successful."
        return result[1:]

    def edge(self, u, level=1e-3):
        threshold = level*u.max()
        i = np.where(u > threshold)[0][-1]
        part = (u[i]-threshold)/(u[i]-u[i+1])
        return self.center[i]+part*self.dr

    def rms(self, u):
        return np.sqrt(np.sum(u*self.area*self.square)/np.sum(u*self.area))

    def outside(self, u, radius):
        total = np.r_[0, np.cumsum(u*self.area)]
        inside = np.interp(radius**2, self.face**2, total)
        return 1-inside/total[-1]

    def energy(self, u, tau):
        interaction = np.sqrt(tau)*np.sum(self.area*u**2)/2
        confinement = np.sum(self.area*u*self.square)/(8*np.sqrt(tau))
        return interaction+confinement

    def dissipation(self, u, tau):
        x = self.face[1:-1]
        cover = (u[1:]+u[:-1])/2
        force = tau**0.75*np.diff(u)/self.dr+x/(4*tau**0.25)
        return np.sum(2*np.pi*x*self.dr*cover*force**2)

    def displacement(self, u, tau):
        """Mass-weighted squared distance from the ideal scaled radii."""
        fraction = (np.arange(2000)+0.5)/2000
        total = np.r_[0, np.cumsum(u*self.area)]
        square = np.interp(fraction, total/total[-1], self.face**2)
        actual = np.sqrt(square)/tau**0.25
        ideal = 2*np.sqrt(1-np.sqrt(1-fraction))
        return np.pi*np.mean((actual-ideal)**2)

    def distance(self, u, tau):
        ideal = np.maximum(0, np.sqrt(16*tau)-self.center**2)/(8*tau)
        return np.sum(self.area*abs(u-ideal))/np.pi


def linear_law(u):
    return u*abs(u)/2


def ordered_law(u):
    return u*abs(u)**1.5/2.5


grid = Grid(600)
disc = (grid.center < 1).astype(float)
ring = ((grid.center > 0.6) & (grid.center < 1))/(1-0.6**2)
ds = 0.02
times = np.array([0.05*np.exp(-ds), 0.05, 0.05*np.exp(ds),
                  0.1, 1, 10, 100])
disc_run = grid.solve(linear_law, disc, times)
ring_run = grid.solve(linear_law, ring, times)
disc_distance = []
ring_distance = []
energy_min = np.pi/3
for run, distances in ((disc_run, disc_distance), (ring_run, ring_distance)):
    energies = [grid.energy(u, tau) for u, tau in zip(run, times)]
    rate_E = (energies[2]-energies[0])/(2*ds)
    loss = grid.dissipation(run[1], times[1])
    # Finite cells and the moving edge limit this comparison to a few percent.
    assert abs(rate_E+loss) < 0.03*loss
    assert energies[1] > energies[3] > energies[4]
    assert abs(energies[5]-energy_min) < 1e-3
    for i in (1, 3):
        gap = energies[i]-energy_min
        assert 0 < gap <= 2*grid.dissipation(run[i], times[i])
        assert grid.displacement(run[i], times[i]) <= 8*gap
    distances.extend(grid.distance(run[i], times[i]) for i in (3, 4, 5))
    assert distances[1] < 0.5*distances[0]
    assert distances[2] < 0.5*distances[1]
    assert distances[2] < 0.02

edge10, edge100 = grid.edge(disc_run[5]), grid.edge(disc_run[6])
slope = np.log(edge100/edge10)/np.log(10)
assert abs(slope-0.25) < 0.005
assert abs(edge100/(1600**0.25)-1) < 0.01
ordered_late = grid.solve(ordered_law, disc, [10, 100])
ordered_slope = np.log(grid.edge(ordered_late[1]) /
                       grid.edge(ordered_late[0]))/np.log(10)
assert abs(ordered_slope-0.2) < 0.005

# Illustrative inputs for repelling adatoms, not values for a particular material.
temperature = 800.0        # K
spacing = 0.32             # nm, square mesh used as a model
dipole = 0.05              # elementary charge times nm
barrier = 0.90             # eV
prefactor = 1e-3           # cm^2/s
radius_i = 10.0            # micrometre
theta_i = 0.30
time_ex = 60.0             # s
desorption_barrier = 4.0   # eV
attempt_rate = 1e13        # 1/s
kT = const.k*temperature/const.e
coulomb = const.e/(4*np.pi*const.epsilon_0)*1e9  # eV nm


def dipole_sum(limit):
    axis = np.arange(-limit, limit+1)
    xx, yy = np.meshgrid(axis, axis)
    distance = np.sqrt(xx**2+yy**2)
    use = (distance > 0) & (distance <= limit)
    return np.sum(distance[use]**-3)+2*np.pi/limit


lattice_sum = dipole_sum(300)
sum_shift = abs(lattice_sum-dipole_sum(150))
assert sum_shift < 1e-3
# Each dipole also interacts with the other's image: this gives the factor two.
pair = 2*coulomb*dipole**2/spacing**3
repulsion = pair*lattice_sum
D_tracer = prefactor*np.exp(-barrier/kT)
D1 = D_tracer*repulsion/kT
D1_um = D1*1e8
mass = np.pi*radius_i**2*theta_i
tau_ex = D1_um*theta_i*time_ex/radius_i**2
background = kT/(repulsion*theta_i)


def chemical_potential(c):
    return kT*np.log(c/(1-c))+repulsion*c


c_test, h = 0.15, 1e-5
derivative = (chemical_potential(c_test+h)-chemical_potential(c_test-h))/(2*h)
from_mu = D_tracer*c_test*(1-c_test)*derivative/kT
from_law = D_tracer+D1*c_test*(1-c_test)
assert abs(from_mu/from_law-1) < 1e-7


def foot_law(u):
    return background*u+linear_law(u)


def blocked_law(u):
    return linear_law(u)-theta_i*u**3/3


def full_law(u):
    return background*u+blocked_law(u)


cases = {"D1 theta": linear_law, "with residual D": foot_law,
         "with blocking": blocked_law, "with both": full_law,
         "ordered dipoles": ordered_law}
states = {name: grid.solve(law, disc, [tau_ex])[0]
          for name, law in cases.items()}
pure = states["D1 theta"]
foot = states["with residual D"]
ideal_edge = (16*tau_ex)**0.25
actual_edge = grid.edge(pure)
pure_width = grid.edge(pure, 1e-5)-grid.edge(pure)
foot_width = grid.edge(foot, 1e-5)-grid.edge(foot)
assert pure_width < 4*grid.dr
assert foot_width > 20*grid.dr
assert grid.rms(foot) > grid.rms(pure) > grid.rms(states["with blocking"])
coarse = Grid(300)
coarse_state = coarse.solve(linear_law, (coarse.center < 1).astype(float),
                            [tau_ex])[0]
edge_shift = abs(coarse.edge(coarse_state)-actual_edge)*radius_i
rms_shift = abs(coarse.rms(coarse_state)-grid.rms(pure))*radius_i
assert edge_shift < 0.02*actual_edge*radius_i
assert rms_shift < 0.005*grid.rms(pure)*radius_i
lost = -np.expm1(-attempt_rate*np.exp(-desorption_barrier/kT)*time_ex)
limit_time = mass/(4*np.pi*D1_um*(kT/repulsion)**2)

print(f"Weak-balance error, full profile: {weak_true:.2e} (scaled)")
print(f"Weak-balance error, cut at 0.8 R: {weak_cut:.4f} (scaled)")
print(f"Late edge exponent, D proportional to theta: {slope:.4f}")
print(f"Late edge exponent, ordered dipoles: {ordered_slope:.4f}")
for i, tau in enumerate((0.1, 1, 10)):
    print(f"Profile distance at tau={tau:g}: disc {disc_distance[i]:.5f}, "
          f"ring {ring_distance[i]:.5f}")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Site spacing: {spacing:.2f} nm; dipole: {dipole:.2f} e nm")
print(f"Dipole lattice sum: {lattice_sum:.4f}; cutoff shift: {sum_shift:.1e}")
print(f"Nearest-neighbour repulsion: {pair:.4f} eV")
print(f"Summed repulsion g: {repulsion:.4f} eV; g/kT: {repulsion/kT:.2f}")
print(f"Hopping barrier: {barrier:.2f} eV; prefactor: {prefactor:.1e} cm2/s")
print(f"Residual diffusion D*: {D_tracer:.3e} cm2/s")
print(f"D1: {D1:.3e} cm2/s = {D1_um:.3f} um2/s")
print(f"Initial radius: {radius_i:.1f} um; coverage: {theta_i:.2f}")
print(f"Integrated coverage M: {mass:.3f} um2")
print(f"Example time: {time_ex:.0f} s; scaled time: {tau_ex:.4f}")
for time in (time_ex, 4*time_ex, 16*time_ex):
    radius = (16*D1_um*mass*time/np.pi)**0.25
    peak = 2*mass/(np.pi*radius**2)
    speed = radius/(4*time)
    print(f"Ideal at {time:.0f} s: R {radius:.3f} um, "
          f"peak {peak:.4f}, edge speed {speed:.5f} um/s")
print(f"Edge from disc at {time_ex:.0f} s: {actual_edge*radius_i:.3f} um")
print(f"Grid-halving shifts: edge {edge_shift:.4f} um, rms {rms_shift:.5f} um")
print(f"Cell width: {grid.dr*radius_i:.4f} um")
print(f"Edge tail, 1e-3 to 1e-5 of peak: {pure_width*radius_i:.3f} um")
print(f"Same tail with residual D: {foot_width*radius_i:.3f} um")
for name, state in states.items():
    print(f"{name}: rms {grid.rms(state)*radius_i:.3f} um, "
          f"outside ideal R {100*grid.outside(state, ideal_edge):.3f} %")
print(f"Coverage where D1 theta equals D*: {kT/repulsion:.4f}")
print(f"Time when ideal peak reaches it: {limit_time:.1f} s")
print(f"Desorption barrier: {desorption_barrier:.1f} eV; "
      f"attempt rate: {attempt_rate:.1e} 1/s")
print(f"Fraction desorbed, repulsion neglected, by {time_ex:.0f} s: {lost:.2e}")
print("all assertions hold")
```

Output:

```
Weak-balance error, full profile: 1.08e-07 (scaled)
Weak-balance error, cut at 0.8 R: 0.1207 (scaled)
Late edge exponent, D proportional to theta: 0.2483
Late edge exponent, ordered dipoles: 0.1984
Profile distance at tau=0.1: disc 0.44460, ring 0.71842
Profile distance at tau=1: disc 0.06646, ring 0.13007
Profile distance at tau=10: disc 0.00707, ring 0.01461
Temperature: 800 K; kT: 0.06894 eV
Site spacing: 0.32 nm; dipole: 0.05 e nm
Dipole lattice sum: 9.0336; cutoff shift: 2.7e-07
Nearest-neighbour repulsion: 0.2197 eV
Summed repulsion g: 1.9849 eV; g/kT: 28.79
Hopping barrier: 0.90 eV; prefactor: 1.0e-03 cm2/s
Residual diffusion D*: 2.139e-09 cm2/s
D1: 6.159e-08 cm2/s = 6.159 um2/s
Initial radius: 10.0 um; coverage: 0.30
Integrated coverage M: 94.248 um2
Example time: 60 s; scaled time: 1.1086
Ideal at 60 s: R 20.522 um, peak 0.1425, edge speed 0.08551 um/s
Ideal at 240 s: R 29.023 um, peak 0.0712, edge speed 0.03023 um/s
Ideal at 960 s: R 41.045 um, peak 0.0356, edge speed 0.01069 um/s
Edge from disc at 60 s: 21.182 um
Grid-halving shifts: edge 0.1452 um, rms 0.00022 um
Cell width: 0.1250 um
Edge tail, 1e-3 to 1e-5 of peak: 0.129 um
Same tail with residual D: 5.119 um
D1 theta: rms 12.212 um, outside ideal R 0.342 %
with residual D: rms 13.732 um, outside ideal R 8.258 %
with blocking: rms 11.917 um, outside ideal R 0.067 %
with both: rms 13.501 um, outside ideal R 7.424 %
ordered dipoles: rms 10.914 um, outside ideal R 0.000 %
Coverage where D1 theta equals D*: 0.0347
Time when ideal peak reaches it: 1009.4 s
Desorption barrier: 4.0 eV; attempt rate: 1.0e+13 1/s
Fraction desorbed, repulsion neglected, by 60 s: 3.80e-11
all assertions hold
```
